# Quadratic Concentration Dependence of Zinc Diffusion in Gallium Arsenide: verification in Python

```python
"""Zinc diffusion in GaAs by singly charged interstitials.
Result under test: D_eff = 2 D_i A C_s^2, with A = C_i/(C_s p^2), when
native defects are at equilibrium and C_s is far above n_i.
C_s: substitutional acceptors Zn_s^-; C_i: interstitials Zn_i^+;
p: holes; I^(k+): gallium interstitials; D_i, D_I: diffusivities.
Scaled simulation: c = C_s/C_0, time 1, and the ideal surface D_eff is 1.
Its hole activity a equals p/C_0 for Boltzmann holes.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import ode, quad, solve_ivp
from scipy.optimize import brentq, minimize

# ---- Mass action from direct minimization of a dilute free energy (kT = 1)
def minimum_ratio(total_zinc, native_charge):
    """Return C_i/(C_s p^2) at the constrained free-energy minimum."""
    def concentrations(logs):
        zinc_i, native, electrons = np.exp(logs)
        zinc_s = total_zinc - zinc_i
        holes = zinc_s + electrons - zinc_i - native_charge * native
        return np.array([zinc_i, native, electrons, zinc_s, holes])

    energies = np.array([3.0, 4.0, 6.0, 0.0, 0.0])

    def free_energy(logs):
        conc = concentrations(logs)
        if np.min(conc) <= 0:
            return 1e6
        return float(np.sum(conc * (energies + np.log(conc) - 1)))

    logs = np.log([0.01 * total_zinc, 0.001, 0.005])
    for _ in range(4):
        logs = minimize(free_energy, logs, method="Nelder-Mead",
                        options=dict(xatol=1e-9, fatol=1e-16,
                                     maxiter=1500, maxfev=3000)).x
    zinc_i, _, _, zinc_s, holes = concentrations(logs)
    return zinc_i / (zinc_s * holes**2)

ratios = np.array([minimum_ratio(total, charge)
                   for charge in (1, 2, 3) for total in (0.3, 0.6, 1.2)])
mass_action_error = np.max(np.abs(ratios / np.exp(-3.0) - 1))
assert mass_action_error < 3e-4  # flat minimum limits the log accuracy

# ---- Reaction, drift and diffusion of all three defect species
CELLS, LENGTH = 120, 1.5
DX = LENGTH / CELLS
X = (np.arange(CELLS) + 0.5) * DX
GAPS = np.full(CELLS, DX)
GAPS[0] = DX / 2

def holes_scaled(c, intrinsic=0.01):
    return c / 2 + np.sqrt(c**2 / 4 + intrinsic**2)

def simulate(activity=holes_scaled, z=1, k=2, ratio=1e-3, field=True):
    """ratio = D_i C_i/(D_I C_I) at the surface; z = Zn_i charge."""
    g_zinc = 0.5
    g_native = g_zinc / ratio
    storage, reaction_rate = 1e-3, 1e6
    a_surface = float(activity(1.0))

    def with_surface(surface, values):
        return np.concatenate(([surface], values))

    def fluxes(c, u, v):
        a = activity(c)
        face = np.empty(CELLS)
        face[0] = a_surface
        face[1:] = (a[1:] + a[:-1]) / 2
        w = v / a**k
        if field:
            drop = np.diff(with_surface(a_surface, u / a**z))
            j_zinc = -g_zinc * face**z * drop / GAPS
        else:
            drop = np.diff(with_surface(a_surface**(z + 1), u))
            j_zinc = -g_zinc * drop / GAPS
        j_native = -g_native * face**k * np.diff(with_surface(1.0, w)) / GAPS
        return a, w, j_zinc, j_native

    def rates(_, state):
        c, u, v = state.reshape(CELLS, 3).T
        a, w, j_zinc, j_native = fluxes(c, u, v)
        reaction = reaction_rate * (u - c * a**(z + 1) * w)
        out = np.empty((CELLS, 3))
        out[:, 0] = reaction
        out[:, 1] = (-np.diff(np.append(j_zinc, 0)) / DX
                     - reaction) / storage
        out[:, 2] = (-np.diff(np.append(j_native, 0)) / DX
                     + reaction) / storage
        return out.ravel()

    start = np.zeros((CELLS, 3))
    start[:, 2] = activity(np.zeros(CELLS))**k
    solver = ode(rates).set_integrator(
        "vode", method="bdf", lband=5, uband=5,
        rtol=1e-5, atol=1e-8, nsteps=200000)
    solver.set_initial_value(start.ravel(), 0.0)
    final = solver.integrate(1.0)
    assert solver.successful()
    c, u, v = final.reshape(CELLS, 3).T
    _, w, j_zinc, _ = fluxes(c, u, v)
    middle = (c[1:] + c[:-1]) / 2
    keep = (middle > 0.5) & (middle < 0.9)
    measured = j_zinc[1:][keep] / (-np.diff(c)[keep] / DX)
    return dict(c=c, w=w, mid=middle[keep], D=measured)

def largest_error(run, formula):
    assert len(run["mid"]) > 5
    return np.max(np.abs(run["D"] / formula(run["mid"]) - 1))

def exponent(run):
    return np.polyfit(np.log(run["mid"]), np.log(run["D"]), 1)[0]

def depth_at(run, level):
    return np.interp(level, run["c"][::-1], X[::-1])

TOL = 0.02  # second-order spatial error on the finite grid
base = simulate()
no_field = simulate(field=False)
double_charge = simulate(z=2)
intrinsic_test = 0.1
intrinsic_run = simulate(lambda c: holes_scaled(c, intrinsic_test), k=1)
slow_ratio = 5.0
slow_native = simulate(ratio=slow_ratio)

error_base = largest_error(base, lambda c: c**2)
error_no_field = largest_error(no_field, lambda c: 1.5 * c**2)
error_double = largest_error(double_charge, lambda c: c**3)
error_intrinsic = largest_error(
    intrinsic_run, lambda c: 0.5 * holes_scaled(c, intrinsic_test)**2
    * (1 + c / np.sqrt(c**2 + 4 * intrinsic_test**2)))
error_slow = largest_error(
    slow_native, lambda c: c**2 * (1 + slow_ratio)**2
    / (1 + slow_ratio * c)**3)
assert max(error_base, error_no_field, error_double,
           error_intrinsic, error_slow) < TOL
assert abs(exponent(base) - 2) < 0.04
assert abs(exponent(double_charge) - 3) < 0.06
assert exponent(slow_native) < 0.5
inside = (slow_native["c"] > 0.5) & (slow_native["c"] < 0.9)
w_formula = ((1 + slow_ratio) / (1 + slow_ratio * slow_native["c"]))**2
error_w = np.max(np.abs(slow_native["w"] / w_formula - 1)[inside])
assert error_w < TOL

# ---- Similarity profile: integrate back from a front placed at unit distance
S_START = 1e-3
def front_series(s):
    return s - s**2 / 6 + s**3 / 135

similarity = solve_ivp(
    lambda s, y: [y[1], ((1 - s) * y[1] - y[1]**2) / (2 * y[0])],
    (S_START, 1), [front_series(S_START),
                   1 - S_START / 3 + S_START**2 / 45],
    rtol=1e-10, atol=1e-13, dense_output=True)
assert similarity.success
y_surface, slope_surface = similarity.y[:, -1]
eta_front = 1 / np.sqrt(y_surface)

def squared_profile(s):
    return np.where(s < S_START, front_series(s),
                    similarity.sol(np.maximum(s, S_START))[0])

def eta_at(level):
    s = brentq(lambda q: float(squared_profile(q))
               - level**2 * y_surface, 0, 1)
    return eta_front * (1 - s)

root_s = np.linspace(0, 1, 4001)
dose_scaled = eta_front * np.trapezoid(
    np.sqrt(squared_profile(root_s**2) / y_surface) * 2 * root_s, root_s) \
    if hasattr(np, "trapezoid") else eta_front * np.trapz(
    np.sqrt(squared_profile(root_s**2) / y_surface) * 2 * root_s, root_s)
assert abs(dose_scaled / (eta_front * slope_surface) - 1) < 1e-4
eta_series = 1 / np.sqrt(front_series(1.0))
assert abs(eta_series / eta_front - 1) < 2e-3
profile_error = max(abs(depth_at(base, level) - eta_at(level))
                    for level in (0.3, 0.5, 0.8))
assert profile_error < 0.02  # less than two grid cells

# ---- Worked example, concentrations in cm^-3 and lengths in cm
temperature = 700 + const.zero_Celsius
kt_ev = const.k * temperature / const.e
surface_zinc = 2e19
interstitial_fraction = 1e-4
diffusivity_i = 5e-8
intrinsic_density = 3e16
duration = 3600.0
hole_mass = 0.51
valence_shift_ev = 0.020
acceptor_ev = 0.031
permittivity = 12.9

constant_a = interstitial_fraction / surface_zinc**2
surface_d = 2 * diffusivity_i * constant_a * surface_zinc**2
diffusion_length = np.sqrt(surface_d * duration)
front_depth = eta_front * diffusion_length
dose = surface_zinc * diffusion_length * dose_scaled

# Degenerate holes, and a valence-edge shift growing as p^(1/3)
valence_density = 2 * (hole_mass * const.m_e * const.k * temperature
                      / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
filling = surface_zinc / valence_density
beta = filling / np.sqrt(8)
fermi_eta = np.log(filling) + beta
fermi_value = 2 / np.sqrt(np.pi) * quad(
    lambda q: 2 * q**2 / (1 + np.exp(q**2 - fermi_eta)), 0, 8)[0]
assert abs(fermi_value / filling - 1) < 2e-3
shift = valence_shift_ev / kt_ev

def degenerate_activity(c):
    p = holes_scaled(c)
    return p * np.exp(beta * p)

def shifted_activity(c):
    p = holes_scaled(c)
    return p * np.exp(beta * p - shift * np.cbrt(p))

def degenerate_d(c):
    return 0.5 * c**2 * np.exp(2 * beta * c) * (2 + beta * c)

def shifted_d(c):
    return 0.5 * c**2 * np.exp(2 * beta * c - 2 * shift * np.cbrt(c)) \
        * (2 + beta * c - shift * np.cbrt(c) / 3)

degenerate = simulate(degenerate_activity)
shifted = simulate(shifted_activity)
error_activity = max(largest_error(degenerate, degenerate_d),
                     largest_error(shifted, shifted_d))
assert error_activity < TOL
depth_degenerate = depth_at(degenerate, 0.3) / depth_at(base, 0.3)
depth_shifted = depth_at(shifted, 0.3) / depth_at(base, 0.3)

# Isolated-acceptor occupation, used only up to the Mott density
acceptor_radius = const.e / (8 * np.pi * const.epsilon_0
                             * permittivity * acceptor_ev) * 100
mott_density = (0.25 / acceptor_radius)**3
binding = 4 * np.exp(acceptor_ev / kt_ev) / valence_density
ionized = (np.sqrt(1 + 4 * binding * mott_density) - 1) / (2 * binding)
neutral_fraction = 1 - ionized / mott_density
mott_distance = front_depth - diffusion_length * eta_at(
    mott_density / surface_zinc)

# Debye length equals the concentration gradient length near the front
debye_surface = np.sqrt(permittivity * const.epsilon_0 * kt_ev
                        / (const.e * surface_zinc * 1e6)) * 100
foot_c = (debye_surface * eta_front / (2 * diffusion_length))**0.4
foot_distance = front_depth - diffusion_length * eta_at(foot_c)
allowed_ratio = np.sqrt(1.1) - 1
zinc_capacity = diffusivity_i * interstitial_fraction * surface_zinc
native_capacity = zinc_capacity / allowed_ratio
intrinsic_d = diffusivity_i * constant_a * intrinsic_density**2

print(f"mass action, largest relative error: {mass_action_error:.1e}")
print(f"simulated exponent, Zn_i charge 1: {exponent(base):.3f}")
print(f"simulated exponent, Zn_i charge 2: {exponent(double_charge):.3f}")
print(f"simulated D/(D_i A C_s^2), field on: "
      f"{np.mean(2 * base['D'] / base['mid']**2):.3f}")
print(f"simulated D/(D_i A C_s^2), field off: "
      f"{np.mean(2 * no_field['D'] / no_field['mid']**2):.3f}")
print(f"D error, quadratic law: {100 * error_base:.2f} %")
print(f"D error, n_i/C_0 = {intrinsic_test}: {100 * error_intrinsic:.2f} %")
print(f"D error, slow native defects r = {slow_ratio}: "
      f"{100 * error_slow:.2f} %")
print(f"exponent with slow native defects: {exponent(slow_native):.3f}")
print(f"supersaturation formula error: {100 * error_w:.2f} %")
print(f"D error, non-ideal hole activity: {100 * error_activity:.2f} %")
print(f"profile error in eta: {profile_error:.4f}")
print(f"front eta_f, numerical: {eta_front:.5f}")
print(f"front eta_f, three-term series: {eta_series:.5f}")
print(f"scaled dose: {dose_scaled:.5f}")
print(f"temperature: {temperature:.2f} K; kT: {kt_ev:.5f} eV")
print(f"surface C_0: {surface_zinc:.2e} cm^-3")
print(f"surface C_i/C_s: {interstitial_fraction:.1e}")
print(f"D_i: {diffusivity_i:.1e} cm^2/s")
print(f"n_i, rough input: {intrinsic_density:.1e} cm^-3")
print(f"time: {duration / 60:.0f} min")
print(f"A: {constant_a:.3e} cm^6")
print(f"surface D_eff: {surface_d:.3e} cm^2/s")
print(f"sqrt(D_surf t): {diffusion_length * 1e4:.4f} um")
print(f"front depth: {front_depth * 1e4:.4f} um")
for level in (0.8, 0.5, 0.1):
    print(f"C_s = {level * surface_zinc:.1e} cm^-3: D_eff "
          f"{surface_d * level**2:.2e} cm^2/s, depth "
          f"{eta_at(level) * diffusion_length * 1e4:.4f} um")
print(f"zinc dose: {dose:.3e} cm^-2")
print(f"intrinsic-limit D_eff: {intrinsic_d:.2e} cm^2/s")
print(f"interstitial storage 3C_i/C_s: {3 * interstitial_fraction:.1e}")
print(f"hole mass, rough input: {hole_mass:.2f} m_e")
print(f"valence density of states: {valence_density:.3e} cm^-3")
print(f"surface p/N_v: {filling:.3f}; beta: {beta:.4f}")
print(f"degeneracy: surface D factor {degenerate_d(1.0):.3f}, "
      f"depth factor at 0.3 C_0 {depth_degenerate:.3f}")
print(f"valence shift, rough input: {valence_shift_ev * 1000:.0f} meV")
print(f"degeneracy and shift: surface D factor {shifted_d(1.0):.3f}, "
      f"depth factor at 0.3 C_0 {depth_shifted:.3f}")
print(f"acceptor energy, rough input: {acceptor_ev * 1000:.0f} meV")
print(f"relative permittivity, rough input: {permittivity:.1f}")
print(f"Mott density: {mott_density:.2e} cm^-3")
print(f"neutral acceptors at Mott density: {100 * neutral_fraction:.1f} %")
print(f"Mott point to front: {mott_distance * 1e7:.1f} nm")
print(f"quasi-neutrality limit: {foot_c * surface_zinc:.2e} cm^-3, "
      f"{foot_distance * 1e7:.2f} nm from front")
print(f"surface D_i C_i: {zinc_capacity:.2e} cm^-1 s^-1")
print(f"largest r for 10 % supersaturation: {allowed_ratio:.4f}")
print(f"required surface D_I C_I: {native_capacity:.2e} cm^-1 s^-1")
print("done: every assertion held")
```

Printed output:

```
mass action, largest relative error: 4.2e-07
simulated exponent, Zn_i charge 1: 1.997
simulated exponent, Zn_i charge 2: 2.997
simulated D/(D_i A C_s^2), field on: 2.000
simulated D/(D_i A C_s^2), field off: 3.001
D error, quadratic law: 0.09 %
D error, n_i/C_0 = 0.1: 0.06 %
D error, slow native defects r = 5.0: 0.19 %
exponent with slow native defects: -0.311
supersaturation formula error: 0.08 %
D error, non-ideal hole activity: 0.10 %
profile error in eta: 0.0006
front eta_f, numerical: 1.09032
front eta_f, three-term series: 1.09061
scaled dose: 0.75305
temperature: 973.15 K; kT: 0.08386 eV
surface C_0: 2.00e+19 cm^-3
surface C_i/C_s: 1.0e-04
D_i: 5.0e-08 cm^2/s
n_i, rough input: 3.0e+16 cm^-3
time: 60 min
A: 2.500e-43 cm^6
surface D_eff: 1.000e-11 cm^2/s
sqrt(D_surf t): 1.8974 um
front depth: 2.0687 um
C_s = 1.6e+19 cm^-3: D_eff 6.40e-12 cm^2/s, depth 0.8359 um
C_s = 1.0e+19 cm^-3: D_eff 2.50e-12 cm^2/s, depth 1.6174 um
C_s = 2.0e+18 cm^-3: D_eff 1.00e-13 cm^2/s, depth 2.0513 um
zinc dose: 2.858e+15 cm^-2
intrinsic-limit D_eff: 1.12e-17 cm^2/s
interstitial storage 3C_i/C_s: 3.0e-04
hole mass, rough input: 0.51 m_e
valence density of states: 5.340e+19 cm^-3
surface p/N_v: 0.375; beta: 0.1324
degeneracy: surface D factor 1.390, depth factor at 0.3 C_0 1.126
valence shift, rough input: 20 meV
degeneracy and shift: surface D factor 0.830, depth factor at 0.3 C_0 0.895
acceptor energy, rough input: 31 meV
relative permittivity, rough input: 12.9
Mott density: 2.68e+18 cm^-3
neutral acceptors at Mott density: 19.0 %
Mott point to front: 31.3 nm
quasi-neutrality limit: 9.54e+17 cm^-3, 3.96 nm from front
surface D_i C_i: 1.00e+08 cm^-1 s^-1
largest r for 10 % supersaturation: 0.0488
required surface D_I C_I: 2.05e+09 cm^-1 s^-1
done: every assertion held
```
